\section*{Why n-Type and p-Type Silicon Etch Alike in KOH}

\section{Six million times fewer electrons, the same etch rate}

At 353 K, silicon with $10^{15}$ donors per cm$^3$ holds $1.0\times10^{15}$ free electrons per cm$^3$. With the same density of acceptors it holds $1.6\times10^{8}$, fewer by a factor of $6.3\times10^{6}$. Etching in KOH reduces water, and reduction consumes electrons. Yet the model worked out below gives etch rates of 0.973 and 0.964 $\mu$m/min for the two wafers, a difference of 0.9\%.

The reason is that the bulk does not supply the electrons. Oxidation of the silicon releases them at the surface, where water takes them up. An unconnected wafer charges until release and uptake balance. The bulk density then fixes how far the bands must bend, while the balance fixes the surface density.

The comparison holds crystal face, temperature, solution and stirring fixed. The wafers are lightly doped, dark and without external contact.

\section{Where the electrons come from}

The oxidation and reduction halves of the reaction can be written
\begin{align}
\mathrm{Si}+6\,\mathrm{OH^-}&\rightarrow \mathrm{SiO_2(OH)_2^{2-}}+2\,\mathrm{H_2O}+4e^-,\\
4\,\mathrm{H_2O}+4e^-&\rightarrow 4\,\mathrm{OH^-}+2\,\mathrm{H_2}.
\end{align}
Adding them cancels four electrons, four hydroxide ions and two water molecules:
\begin{equation}
\mathrm{Si}+2\,\mathrm{OH^-}+2\,\mathrm{H_2O}\rightarrow \mathrm{SiO_2(OH)_2^{2-}}+2\,\mathrm{H_2}.
\end{equation}
Each dissolved atom releases the four electrons that its share of the reduction needs.

These equations count electrons but do not give their path. In chemical hydrolysis, electrons pass directly between surface bonds and water. In the electrochemical path, they enter the conduction band near the surface and leave it again to reduce water. Let $f$ be the share of the reference rate that takes the second path. The calculation does not determine $f$. The case $f=1$ exposes the whole rate to the silicon's electrical state.

The demand follows from the atom density $N_{\rm Si}$ and the reference rate $R_0$. The diamond cell has eight atoms and an edge of 0.543 nm, so $N_{\rm Si}=8/(0.543\ \mathrm{nm})^3=5.00\times10^{22}$ cm$^{-3}$. For $R_0=1\ \mu$m/min,
\begin{equation}
J_0=4N_{\rm Si}R_0=4(5.00\times10^{22})\frac{10^{-4}}{60}
=3.33\times10^{17}\ \mathrm{cm^{-2}\,s^{-1}}.
\end{equation}
Multiplied by the elementary charge $q$, this is 53.4 mA/cm$^2$. No such current flows through the wafer; the figure measures the rate of electron transfer at its surface.

A 500 $\mu$m n-type wafer stores $10^{15}\times0.05=5\times10^{13}$ free electrons per cm$^2$. At the rate $J_0$ they would last 0.15 ms. The p-type stock would last $2.4\times10^{-11}$ s. Neither stock can sustain etching for minutes.

\section{What the bulk can contribute}

The bulk could still help by continually generating electron--hole pairs. Let $j_i$ be the flux of electrons injected into the conduction band by oxidation, $j_c$ the flux captured from it by water, and $j_h$ the flux of holes captured by oxidation steps. Let $G$ be the net pair generation per wafer area, and let the back face be inert. In the steady state, electron and hole numbers are separately constant:
\begin{equation}
j_i+G-j_c=0,\qquad G-j_h=0.
\end{equation}
Eliminating $G$ gives
\begin{equation}
j_c=j_i+j_h,\qquad j_c-j_i=G.
\label{eq:balance}
\end{equation}
The first relation states that no net current crosses the surface. The second states that any reduction not fed by injection must be fed by pair generation.

For recombination through a midgap level with equal electron and hole lifetimes $\tau$, the net generation per volume is
\begin{equation}
g=\frac{n_i^2-np}{\tau(n+p+2n_i)},
\end{equation}
where $n$ and $p$ are the electron and hole densities and $n_i$ is the intrinsic density. Because $np\ge0$, the numerator is at most $n_i^2$. Because $n+p\ge0$, the denominator is at least $2n_i\tau$. Hence $g\le n_i/(2\tau)$, and for thickness $d$
\begin{equation}
G\le\frac{n_i d}{2\tau}.
\end{equation}
The bound does not contain the doping. With $n_i=4\times10^{11}$ cm$^{-3}$, $d=0.05$ cm and $\tau=10\ \mu$s, it is $1.0\times10^{15}$ cm$^{-2}$ s$^{-1}$, or 0.30\% of $J_0$. This is a ceiling, not an estimate of the actual generation. It varies as $1/\tau$, so a lifetime of 1 $\mu$s would raise it to 3\%.

\section{How the surface density adjusts}

Let $V_T=k_BT/q=30.4$ mV, where $k_B$ is Boltzmann's constant. Let $v$ be the potential of the silicon surface relative to the solution, divided by $V_T$ and set to zero when the silicon carries no net charge. A more positive surface favours oxidation and hinders reduction. With transfer coefficients $\beta$ and $\gamma$, I take
\begin{equation}
j_i=fJ_0e^{\beta v},\qquad j_c=k_cn_se^{-\gamma v}.
\end{equation}
Here $n_s$ is the surface electron density and $k_c$ a capture velocity. The chemical path is assumed not to depend on $v$. Apart from the small contribution of hole capture, the rate is
\begin{equation}
\frac{R}{R_0}=1-f+fe^{\beta v}.
\label{eq:rate}
\end{equation}

Neglecting $j_h$ in Eq.~\eqref{eq:balance} gives $j_i=j_c$. Multiplication by $e^{\gamma v}/k_c$ then yields
\begin{equation}
n_s=\frac{fJ_0}{k_c}e^{(\beta+\gamma)v}.
\label{eq:ns}
\end{equation}
The bulk electron density is absent. If $n_s$ is too low, injection exceeds capture. The silicon gains negative charge, its bands bend down toward the surface, and $n_s$ rises. If $n_s$ is too high, the same process runs backwards.

The net electron flux from the interior to the surface is $G=j_h$. I take hole capture to be slow enough that the silicon interior stays close to equilibrium, even though the reaction at its surface is not in equilibrium; the transport calculation below tests this for a short carrier lifetime. The electrons then obey Boltzmann's relation. For bulk density $n_b$ and downward band bending $yV_T$,
\begin{equation}
n_s=n_be^y,\qquad y=\ln\frac{n_s}{n_b}.
\end{equation}
A factor of millions in $n_b$ becomes a difference of a few hundred millivolts in bending.

The neglect of hole capture can now be assessed. Write $j_h=k_hp_s$, with $p_s$ the surface hole density. Near equilibrium $p_s=n_i^2/n_s$, and for small $v$
\begin{equation}
\frac{j_h}{j_c}\simeq\frac{k_h}{k_c}\left(\frac{n_i}{n_s}\right)^2.
\end{equation}
For $k_h=1000$ cm/s, $k_c=10$ cm/s and $n_s\simeq3\times10^{16}$ cm$^{-3}$, this ratio is about $2\times10^{-8}$.

\section{Why a small difference remains}

Doping still enters through the charge needed to bend the bands. Let $\phi(x)$ be the potential in the silicon relative to its bulk, divided by $V_T$, with $x$ pointing inward from the surface. Thus $\phi(0)=y$ and $\phi\rightarrow0$ in the bulk. The mobile densities are $n_be^\phi$ and $p_be^{-\phi}$. Bulk neutrality makes the fixed dopant charge $q(n_b-p_b)$. Poisson's equation, with permittivity $\varepsilon$, becomes
\begin{equation}
\varepsilon V_T\phi''=q\left[n_b(e^\phi-1)-p_b(e^{-\phi}-1)\right].
\end{equation}
Multiply by $\phi'$ and integrate from the bulk, where $\phi=\phi'=0$, to the surface:
\begin{equation}
\frac{\varepsilon V_T}{2}[\phi'(0)]^2
=q\left[n_b(e^y-1-y)+p_b(e^{-y}-1+y)\right].
\end{equation}
By Gauss's law the silicon charge per area is $Q=-\varepsilon E(0)$, where $E(0)=-V_T\phi'(0)$ is the surface field. Thus $Q=\varepsilon V_T\phi'(0)$, and
\begin{equation}
Q^2=2\varepsilon qV_T\left[n_b(e^y-1-y)+p_b(e^{-y}-1+y)\right].
\label{eq:charge}
\end{equation}
The slope $\phi'(0)$ is opposite in sign to $y$, and so is $Q$. Downward bending requires negative charge.

The compensating ions lie across the Helmholtz layer, the thin charged layer on the solution side. With its capacitance $C_H$ per area,
\begin{equation}
v=\frac{Q}{C_HV_T}.
\label{eq:helmholtz}
\end{equation}
The wider ionic layer is neglected because the solution is concentrated. Equations~\eqref{eq:ns}--\eqref{eq:helmholtz} are solved together by finding the root for $v$.

Let subscripts $n$ and $p$ on $Q$ and $R$ denote wafer type. For $f=1$, Eq.~\eqref{eq:rate} gives $R_p/R_n=e^{\beta(v_p-v_n)}$. Expanding for a small exponent,
\begin{equation}
\frac{R_p-R_n}{R_n}\simeq
\frac{\beta(Q_p-Q_n)}{C_HV_T}.
\label{eq:difference}
\end{equation}
The bending itself does not appear. What matters is the difference in charge, divided by a large capacitance.

\section{The two wafers in numbers}

Take $f=1$, $\beta=\gamma=0.5$, $C_H=10\ \mu$F/cm$^2$ and a relative permittivity of 11.7. Equation~\eqref{eq:ns} has the prefactor $J_0/k_c=3.33\times10^{16}$ cm$^{-3}$. The solutions are:

\begin{center}
\begin{tabular}{lcc}
 & n-type & p-type\\
$n_s$ ($10^{16}$ cm$^{-3}$) & 3.155 & 3.096\\
$yV_T$ (mV) & 105 & 580\\
$Q$ (nC/cm$^2$) & $-16.5$ & $-22.3$\\
$vV_T$ (mV) & $-1.65$ & $-2.23$\\
$R$ ($\mu$m/min) & 0.973 & 0.964
\end{tabular}
\end{center}

The bending differs by 475 mV, but the potential across the Helmholtz layer differs by 0.57 mV. Equation~\eqref{eq:difference} gives
\begin{equation}
\frac{0.5(-22.25+16.54)\times10^{-9}}{(10^{-5})(0.03042)}=-0.0094,
\end{equation}
in line with the unexpanded result of $-0.93\%$.

The bracket in Eq.~\eqref{eq:charge} shows where the extra p-type charge lies. For n-type silicon it is nearly $n_s-n_b(1+y)$, or $2.7\times10^{16}$ cm$^{-3}$. For p-type silicon it is nearly $n_s+p_b(y-1)$, or $4.9\times10^{16}$ cm$^{-3}$. The second term there comes from acceptors left uncovered when holes are driven away. Since $Q$ varies as the square root, the charge ratio is about 1.35.

A numerical calculation without the equilibrium assumption gives the same picture. It solves Poisson's equation and the drift, diffusion and recombination of both carriers by finite volumes and implicit time steps. The floating slab is 10.4 $\mu$m thick and starts neutral. Its lifetime is 0.1 $\mu$s, and its electron and hole diffusivities are 30 and 10 cm$^2$/s. The steady surface densities agree with the table to the digits shown, and the rate difference is $-0.94\%$.

With injection removed but hole capture kept, water reduction falls to $2.3\times10^{-5}$ of $J_0$ on n-type and $5.5\times10^{-5}$ on p-type silicon. The many bulk electrons of the n-type wafer do not sustain the reaction. They cannot keep leaving without charging the wafer, and the charge drives the rest from the surface. These values belong to the thin, short-lifetime slab; for the 500 $\mu$m wafer with $\tau=10\ \mu$s they are about $1\times10^{-6}$ and $2\times10^{-6}$. Which type gives the smaller flux depends on the chosen capture velocities: in the slab, exchanging the values of $k_c$ and $k_h$ reverses the order.

\section{Open-circuit potential}

A contact to the wafer senses its Fermi level. Apart from a common constant, the corresponding potential is
\begin{equation}
\frac{U}{V_T}=(v-y)-\ln n_b.
\end{equation}
Here $v-y$ is the bulk potential relative to the solution, and $-\ln n_b$ places the Fermi level relative to the conduction band. Since $\ln n_b=\ln n_s-y$, the bending cancels:
\begin{equation}
\frac{U}{V_T}=v-\ln n_s
=(1-\beta-\gamma)v-\ln\frac{fJ_0}{k_c}.
\end{equation}
For $\beta+\gamma=1$, the first term vanishes and both wafers have the same open-circuit potential. This holds only while the silicon stays near equilibrium in the dark. In the thin slab the electron quasi-Fermi levels at the back faces differ by 0.001 mV, and the majority-carrier levels, which a contact senses, by about 0.01 mV. For the 500 $\mu$m wafer with $\tau=10\ \mu$s the gap is about 0.4 mV, and about 20 mV if $k_c=1000$ cm/s, where the lower $n_s$ raises the hole capture that pair generation must supply. In this model, nearly equal potentials therefore do not mean equal band bending.

\section{How far the equality extends}

At fixed $f=1$ and $k_c=10$ cm/s, the ratio $R_p/R_n$ depends on the doping, taken equal in both wafers:

\begin{center}
\begin{tabular}{lcccc}
Doping (cm$^{-3}$) & $10^{14}$ & $10^{15}$ & $10^{16}$ & $10^{17}$\\
$R_p/R_n$ & 0.999 & 0.991 & 0.939 & 0.756
\end{tabular}
\end{center}

The difference reaches 10\% at $2.1\times10^{16}$ cm$^{-3}$. More dopant ions are uncovered in p-type silicon. In n-type silicon, once the bulk density exceeds $n_s$, the bands bend upward and the charge becomes positive. The two surface potentials move apart.

The capture velocity is a chosen value, so its influence matters. At $10^{15}$ cm$^{-3}$, values of 1, 100 and 1000 cm/s give ratios of 0.996, 0.983 and 0.977. For $C_H=10\ \mu$F/cm$^2$, a change of three decades leaves the difference below 3\%. The difference varies roughly as $1/C_H$: with 3 $\mu$F/cm$^2$ it is 3\% at $k_c=10$ cm/s and 7\% at 1000 cm/s.

If 1\% of the rate passes through the band, the difference falls to 0.023\%. It does not fall a full hundredfold from 0.93\%, because $n_s$ also drops, to about $3\times10^{14}$ cm$^{-3}$. The term $n_s$, common to both brackets in Eq.~\eqref{eq:charge}, then no longer masks the dopant terms under the square root, and $Q_n-Q_p$ grows from 5.7 to 13.9 nC/cm$^2$. Most of this growth, up to 12.5 nC/cm$^2$, occurs before the n-type charge changes sign near $f=0.03$. As $f\rightarrow0$, the electrical dependence in Eq.~\eqref{eq:rate} disappears.

\section{The model beside a real bath}

The temperature and rate are rough typical values for a (100) wafer in concentrated KOH. The Helmholtz capacitance is of a usual order, while $k_c$, $k_h$, $\beta$ and $\gamma$ are chosen. In practice the rate stays nearly constant up to boron densities of roughly $10^{19}$ cm$^{-3}$, far beyond the 10\% limit found for $f=1$. That case therefore overstates the sensitivity to doping. A large chemical share would explain this, but so could a much weaker dependence of injection on potential, with $\beta$ of about 0.02 or less (at $\beta=0.05$ the p-type rate at $10^{19}$ cm$^{-3}$ is already more than 20\% below that at $10^{15}$ cm$^{-3}$); the present calculation cannot choose between them.

Several neglected effects are small for the p-type example. The ratio of $n_s$ to the effective density of conduction-band states is $9\times10^{-4}$, so Boltzmann statistics are adequate. The surface field $|Q|/\varepsilon$ is 0.0215 MV/cm. For electron mass $m=0.92$ free-electron masses, the lowest level in a triangular well of this field lies at $2.338[\hbar^2(qE)^2/(2m)]^{1/3}=13.5$ meV. That mass holds for two of the six valleys at a (100) face; the other four have $m=0.19$ normal to the surface and a lowest level of 22.8 meV. Both lie below $k_BT=30.4$ meV, but not far below. At this field, quantization lowers the sheet density of electrons by about 12\%, so the classical treatment of the surface electrons is good only to about that level.

Heavy boron doping is different. For an assumed bending of $V_b=1$ V at $10^{20}$ cm$^{-3}$, the depletion width $\sqrt{2\varepsilon V_b/(qN)}$, with $N$ the acceptor density, is 3.6 nm. The exponent for tunnelling between the bands is
\begin{equation}
S=\frac{4\sqrt{2m_t}\,E_g^{3/2}}{3\hbar qE}.
\end{equation}
With a tunnelling mass $m_t$ of 0.2 free-electron masses and a gap $E_g=1.1$ eV, $S$ is 6.3 at the peak field $2V_b/W$, where $W$ is that width. In the lightly doped p-type wafer it is about 1600. A small exponent is not enough, however. Direct tunnelling between electrons at the surface and holes in the interior also needs the conduction band at the surface to lie level with the interior valence band, which takes a bending greater than $E_g/q$. The assumed 1 V falls short of this. States in the gap, or a gap narrowed by heavy doping, could relax the condition; the model leaves both out. The model should not be extended to such doping, and it does not explain the slowing of the etch by heavy boron doping.

\section{Consequences for practice}

For unconnected wafers in the dark, doped to about $10^{15}$ cm$^{-3}$ or less, the model with $C_H=10\ \mu$F/cm$^2$ gives a difference of under 3\% even for $f=1$, and so little reason to change the etch time for dopant type alone; a capacitance of 3 $\mu$F/cm$^2$ would roughly triple the difference. At $10^{16}$ cm$^{-3}$ the case $f=1$ already gives a 6\% difference, and a smaller Helmholtz capacitance would enlarge it. To test for a difference, etch both types together, with the same crystal face and surface preparation. For an activation energy of 0.6 eV, a typical value for this etch, the rate changes by $0.6/(0.0304\times353)=5.6\%$ per kelvin. A temperature difference of 0.2 K can then hide the 0.9\% difference found at $10^{15}$ cm$^{-3}$.

Room light generates few pairs compared with the number of electrons the reaction transfers. At 0.1 mW/cm$^2$ and 550 nm, the photon flux is 0.083\% of $J_0$. In proportion, about 120 mW/cm$^2$ would match $J_0$. Room light is nevertheless enough to end the near-equilibrium of the interior. For the 500 $\mu$m wafer with $\tau=10\ \mu$s and no reflection loss, it lowers the p-type bending from 580 to about 370 mV and separates the open-circuit potentials by about 0.2 V, while the rate difference only changes from 0.9\% to 0.7\%. Under light, the dark limit on pair generation no longer applies.

An external connection also changes the balance. If it supplies an electron flux $j_{\rm ext}$ to the silicon, charge conservation becomes
\begin{equation}
j_c=j_i+j_h+j_{\rm ext}.
\end{equation}
Injection and capture need no longer match, and dopant type can matter through the contact, a junction or the supply of carriers. A metal on the wafer that reduces water can act similarly by drawing electrons from the silicon. Contacts, exposed metal and junctions should therefore be checked before a rate difference is assigned to the bulk electron density.
